**Poisson ratios of silicon under [110] uniaxial stress**

For a cubic crystal pulled along [110] with free sides, the transverse Poisson ratios are (D − 2C11C44)/(D + 2C11C44) along [1-10] and 4C12C44/(D + 2C11C44) along [001]. Here C11, C12 and C44 are the elastic stiffnesses and D = (C11 − C12)(C11 + 2C12). The program rotates the full stiffness tensor to the channel axes, solves for the strains numerically, and asserts agreement with these formulas for four sets of constants. It also asserts the strains on the cube axes, the isotropic limit, the volume rule and the value of C44 at which the [1-10] ratio changes sign. A finite-strain calculation is asserted to return to the linear result at small stress. With 166, 64 and 80 GPa for silicon, the output gives 0.0606 along [1-10] and 0.3622 along [001]. Among the separately estimated disturbances, a width stress of 5 % of the main stress has the largest effect, lowering the apparent [1-10] ratio to 0.0107.

## Program and output

```python
# Result under test: a cubic crystal under uniaxial stress along [110] has
#   nu_width  = (D - 2 C11 C44)/(D + 2 C11 C44)   along [1-10]
#   nu_height = 4 C12 C44/(D + 2 C11 C44)         along [001]
# with D = (C11 - C12)(C11 + 2 C12); for silicon about 0.06 and 0.36.
# C11, C12, C44: elastic stiffnesses in GPa. Tension is positive.
# A Poisson ratio is minus transverse strain over longitudinal strain.
from itertools import product
import numpy as np
import sympy as sp

VOIGT = [(0, 0), (1, 1), (2, 2), (1, 2), (0, 2), (0, 1)]


def device_axes(angle_deg):
    """Rows: length, width, height; angle measured from [100] in the (001) plane."""
    t = np.radians(angle_deg)
    return np.array([[np.cos(t), np.sin(t), 0],
                     [np.sin(t), -np.cos(t), 0],
                     [0, 0, -1.0]])


def solve_strain(constants, angle_deg=45.0, length_stress=1.0, width_stress=0.0):
    """Strain tensor in device axes from the rotated stiffness tensor."""
    c11, c12, c44 = constants
    d = np.eye(3)
    stiff = (c12 * np.einsum('ij,kl->ijkl', d, d)
             + c44 * (np.einsum('ik,jl->ijkl', d, d)
                      + np.einsum('il,jk->ijkl', d, d)))
    for i in range(3):
        stiff[i, i, i, i] += c11 - c12 - 2 * c44
    r = device_axes(angle_deg)
    stiff = np.einsum('ai,bj,ck,dl,ijkl->abcd', r, r, r, r, stiff)
    matrix = np.array([[stiff[p + q] for q in VOIGT] for p in VOIGT])
    v = np.linalg.solve(matrix, [length_stress, width_stress, 0, 0, 0, 0])
    return np.array([[v[0], v[5] / 2, v[4] / 2],
                     [v[5] / 2, v[1], v[3] / 2],
                     [v[4] / 2, v[3] / 2, v[2]]])


def ratios(strain):
    return np.array([-strain[1, 1], -strain[2, 2]]) / strain[0, 0]


def closed_form(constants):
    c11, c12, c44 = constants
    d = (c11 - c12) * (c11 + 2 * c12)
    total = d + 2 * c11 * c44
    return np.array([(d - 2 * c11 * c44) / total, 4 * c12 * c44 / total])


# Rounded room-temperature stiffnesses of silicon, GPa
silicon = np.array([166.0, 64.0, 80.0])
C11, C12, C44 = silicon
D = (C11 - C12) * (C11 + 2 * C12)
S11, S12, S44 = (C11 + C12) / D, -C12 / D, 1 / C44
young = 4 / (S44 + 2 * (S11 + S12))
nu = closed_form(silicon)
stress = 1.0  # GPa
side = 100.0  # nm
strain = solve_strain(silicon, length_stress=stress)

# Closed forms against the numerical tensor solution, for several crystals
for trial in (silicon, (120., 50., 65.), (200., 120., 90.), (90., 20., 15.)):
    assert np.allclose(ratios(solve_strain(trial)), closed_form(trial), atol=1e-12)
assert np.isclose(stress / strain[0, 0], young, rtol=1e-12)
assert np.allclose(strain, np.diag(np.diag(strain)), atol=1e-15)

# Compliances against direct inversion of the normal-stress matrix
normal_matrix = np.full((3, 3), C12) + (C11 - C12) * np.eye(3)
inverse = np.linalg.inv(normal_matrix)
assert np.allclose([inverse[0, 0], inverse[0, 1]], [S11, S12], atol=1e-14)

# Stress and strain components on the cube axes
R = device_axes(45)
crystal_stress = R.T @ np.diag([stress, 0, 0]) @ R
assert np.allclose(crystal_stress[:2, :2], stress / 2)
assert np.allclose(crystal_stress[2], 0)
crystal_strain = R.T @ strain @ R
exx, ezz, exy = (S11 + S12) * stress / 2, S12 * stress, S44 * stress / 4
assert np.allclose(crystal_strain,
                   [[exx, exy, 0], [exy, exx, 0], [0, 0, ezz]], atol=1e-14)

# Sign change of the width ratio, isotropic limit, and volume rule
critical_c44 = D / (2 * C11)
width_ratio = lambda c44: ratios(solve_strain((C11, C12, c44)))[0]
assert abs(width_ratio(critical_c44)) < 1e-12
assert width_ratio(critical_c44 - 1) > 0 > width_ratio(critical_c44 + 1)
isotropic = ratios(solve_strain((C11, C12, (C11 - C12) / 2)))
assert np.allclose(isotropic, C12 / (C11 + C12), atol=1e-12)
assert np.isclose(ratios(strain).sum(), 1 - young / (C11 + 2 * C12), atol=1e-12)
cube_edge = solve_strain(silicon, angle_deg=0, length_stress=stress)
assert np.isclose(np.trace(cube_edge), np.trace(strain), rtol=1e-12)

# Effect of rounding the input stiffnesses
corners = np.array([ratios(solve_strain(silicon + 0.5 * np.array(s)))
                    for s in product((-1, 1), repeat=3)])
low, high = corners.min(axis=0), corners.max(axis=0)
assert np.all(np.abs(corners - [0.06, 0.36]) < 0.01)

# Finite-strain energy density for stretches along the three device axes
e = sp.symbols('e1:4')
k = sp.symbols('c11 c12 c44 c111 c112 c123 c144 c155')
a, b, c = [x + x**2 / 2 for x in e]  # Green-Lagrange strains
m, g = (a + b) / 2, a - b            # cube-axis normal and engineering shear
energy = (k[0] * (2 * m**2 + c**2) / 2 + k[1] * (m**2 + 2 * m * c)
          + k[2] * g**2 / 2 + k[3] * (2 * m**3 + c**3) / 6
          + k[4] * (m**2 * (m + c) + m * c**2) + k[5] * m**2 * c
          + k[6] * c * g**2 / 2 + k[7] * m * g**2)
# With isotropic constants the energy must not distinguish the device axes
p, q, s, lam, mu = sp.symbols('p q s lam mu')
iso = dict(zip(k, (lam + 2 * mu, lam, mu, p + 6 * q + 8 * s,
                   p + 2 * q, p, q, q + 2 * s)))
w_iso = energy.subs(iso)
w_swapped = w_iso.subs({e[0]: e[2], e[2]: e[0]}, simultaneous=True)
assert sp.expand(w_iso - w_swapped) == 0

third_order = (-800.0, -450.0, -60.0, 10.0, -300.0)  # rough, GPa
w_si = energy.subs(dict(zip(k, tuple(silicon) + third_order)))
gradient = [sp.diff(w_si, x) for x in e]
gradient_fn = sp.lambdify(e, gradient, 'numpy')
hessian_fn = sp.lambdify(e, sp.hessian(w_si, e).tolist(), 'numpy')


def nonlinear_ratios(nominal_stress):
    x = np.diag(solve_strain(silicon, length_stress=nominal_stress)).copy()
    load = np.array([nominal_stress, 0, 0])
    for _ in range(12):
        residual = np.array(gradient_fn(*x), float) - load
        x -= np.linalg.solve(np.array(hessian_fn(*x), float), residual)
    assert np.max(np.abs(np.array(gradient_fn(*x), float) - load)) < 1e-11
    return -x[1:] / x[0]


assert np.allclose(nonlinear_ratios(1e-3), nu, atol=1e-4)
tension, compression = nonlinear_ratios(stress), nonlinear_ratios(-stress)

# Other neglected effects, each taken alone
warming = 100.0  # K
temperature_coefficients = np.array([-7e-5, -9e-5, -6e-5])  # rough, 1/K
warm = ratios(solve_strain(silicon * (1 + temperature_coefficients * warming)))
softening = 0.03
difference = (C11 - C12) * (1 - softening)
sum_fixed = C11 + 2 * C12
doped_constants = ((sum_fixed + 2 * difference) / 3,
                   (sum_fixed - difference) / 3, C44)
doped = ratios(solve_strain(doped_constants))
misalignment = 1.0  # degree
tilted = ratios(solve_strain(silicon, angle_deg=45 + misalignment))
width_fraction = 0.05
cross = ratios(solve_strain(silicon, length_stress=stress,
                            width_stress=width_fraction * stress))


def pair(label, values):
    print(f"{label}: [1-10] {values[0]:.4f}, [001] {values[1]:.4f} (no unit)")


print(f"Input C11, C12, C44: {C11:.0f}, {C12:.0f}, {C44:.0f} GPa")
print(f"D: {D:.0f} GPa^2")
print(f"2 C11 C44: {2*C11*C44:.0f} GPa^2")
print(f"4 C12 C44: {4*C12*C44:.0f} GPa^2")
print(f"D + 2 C11 C44: {D+2*C11*C44:.0f} GPa^2")
print(f"S11: {S11:.6f} 1/GPa")
print(f"S12: {S12:.6f} 1/GPa")
print(f"S44: {S44:.6f} 1/GPa")
print(f"2(S11+S12): {2*(S11+S12):.6f} 1/GPa")
pair("Poisson ratios, closed form", nu)
pair("Poisson ratios, tensor solution", ratios(strain))
print(f"Sum of the two ratios: {nu.sum():.4f} (no unit)")
print(f"Young's modulus along [110]: {young:.1f} GPa")
print(f"C44 at which [1-10] ratio vanishes: {critical_c44:.1f} GPa")
print(f"Ratio for [100] stress: {ratios(cube_edge)[0]:.4f} (no unit)")
print(f"Applied stress: {stress:.1f} GPa")
print(f"Cube-axis exx = eyy: {100*exx:.4f} %")
print(f"Cube-axis exy (tensor): {100*exy:.4f} %")
print(f"Cube-axis ezz: {100*ezz:.4f} %")
for name, value in zip(("[110]", "[1-10]", "[001]"), np.diag(strain)):
    print(f"Strain along {name}: {100*value:.4f} %")
    print(f"Change of {side:.0f} nm side along {name}: {side*value:.4f} nm")
print(f"Relative volume change, linear: {100*np.trace(strain):.4f} %")
pair("Rounding by 0.5 GPa, lowest", low)
pair("Rounding by 0.5 GPa, highest", high)
print("Rough C111, C112, C123, C144, C155: "
      + ", ".join(f"{x:.0f}" for x in third_order) + " GPa")
pair(f"Nonlinear, {stress:.0f} GPa tension", tension)
pair(f"Nonlinear, {stress:.0f} GPa compression", compression)
print("Rough temperature coefficients of C11, C12, C44: "
      + ", ".join(f"{x:.0e}" for x in temperature_coefficients) + " 1/K")
pair(f"Warmer by {warming:.0f} K", warm)
pair(f"C11-C12 softened by {100*softening:.0f} % (doping)", doped)
pair(f"Misaligned by {misalignment:.0f} degree", tilted)
pair(f"Apparent, width stress {100*width_fraction:.0f} % of main", cross)
print("success")
```

Output:

```
Input C11, C12, C44: 166, 64, 80 GPa
D: 29988 GPa^2
2 C11 C44: 26560 GPa^2
4 C12 C44: 20480 GPa^2
D + 2 C11 C44: 56548 GPa^2
S11: 0.007670 1/GPa
S12: -0.002134 1/GPa
S44: 0.012500 1/GPa
2(S11+S12): 0.011071 1/GPa
Poisson ratios, closed form: [1-10] 0.0606, [001] 0.3622 (no unit)
Poisson ratios, tensor solution: [1-10] 0.0606, [001] 0.3622 (no unit)
Sum of the two ratios: 0.4228 (no unit)
Young's modulus along [110]: 169.7 GPa
C44 at which [1-10] ratio vanishes: 90.3 GPa
Ratio for [100] stress: 0.2783 (no unit)
Applied stress: 1.0 GPa
Cube-axis exx = eyy: 0.2768 %
Cube-axis exy (tensor): 0.3125 %
Cube-axis ezz: -0.2134 %
Strain along [110]: 0.5893 %
Change of 100 nm side along [110]: 0.5893 nm
Strain along [1-10]: -0.0357 %
Change of 100 nm side along [1-10]: -0.0357 nm
Strain along [001]: -0.2134 %
Change of 100 nm side along [001]: -0.2134 nm
Relative volume change, linear: 0.3401 %
Rounding by 0.5 GPa, lowest: [1-10] 0.0550, [001] 0.3561 (no unit)
Rounding by 0.5 GPa, highest: [1-10] 0.0663, [001] 0.3683 (no unit)
Rough C111, C112, C123, C144, C155: -800, -450, -60, 10, -300 GPa
Nonlinear, 1 GPa tension: [1-10] 0.0593, [001] 0.3640 (no unit)
Nonlinear, 1 GPa compression: [1-10] 0.0619, [001] 0.3604 (no unit)
Rough temperature coefficients of C11, C12, C44: -7e-05, -9e-05, -6e-05 1/K
Warmer by 100 K: [1-10] 0.0603, [001] 0.3616 (no unit)
C11-C12 softened by 3 % (doping): [1-10] 0.0516, [001] 0.3761 (no unit)
Misaligned by 1 degree: [1-10] 0.0610, [001] 0.3620 (no unit)
Apparent, width stress 5 % of main: [1-10] 0.0107, [001] 0.3814 (no unit)
success
```
